# Choosing the orthogonalisation interval for localisation lengths in a disordered channel: verification in Python

```python
"""Localisation length of a disordered strip from Lyapunov exponents.

Result under test: for psi_(n+1) = X_n psi_n - psi_(n-1), X_n=(H_n-E)/t,
repeated QR factorisation of the transfer-matrix product yields the positive
exponents gamma_1 > ... > gamma_N, and xi = a/gamma_N sets the decay
mean(ln g) = -2 L/xi of the conductance g.
Symbols: t hopping energy, a grid spacing, N sites across the strip,
E energy above the clean 2D band edge, V random site energy,
q number of slices between two QR factorisations.
Energies are in meV and lengths in nm unless a name says otherwise;
the Cauchy-disorder test gives its energies in units of t.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.ndimage import gaussian_filter1d


def transfer_step(onsite, psi):
    """Advance the stacked amplitudes (psi_n, psi_(n-1)) by one slice."""
    n = onsite.shape[-1]
    upper, lower = psi[..., :n, :], psi[..., n:, :]
    new = onsite[..., None] * upper - lower
    new[..., 1:, :] -= upper[..., :-1, :]
    new[..., :-1, :] -= upper[..., 1:, :]
    return np.concatenate((new, upper), axis=-2)


def lyapunov(onsite, q, burn=0, all_columns=False):
    """onsite[slice, strip, site] = (4t+V-E)/t; exponents per slice."""
    length, strips, n = onsite.shape
    assert length % q == 0 and burn % q == 0
    columns = 2 * n if all_columns else n
    psi = np.tile(np.eye(2 * n, columns), (strips, 1, 1))
    logs = np.zeros((strips, columns))
    for i in range(length):
        psi = transfer_step(onsite[i], psi)
        if (i + 1) % q == 0:
            psi, r = np.linalg.qr(psi)
            if i + 1 > burn:
                diagonal = np.diagonal(r, axis1=1, axis2=2)
                logs += np.log(np.abs(diagonal))
    return logs / (length - burn), psi


def mean_error(values):
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


def paired_ratio(reference, changed):
    """Ratio xi_changed/xi_reference on the same random numbers."""
    ratio = reference.mean() / changed.mean()
    spread = (reference - ratio * changed).std(ddof=1)
    return ratio, spread / np.sqrt(len(reference)) / changed.mean()


def log_conductance(onsite, energy_over_t, lengths):
    """ln g from recursive Green functions with clean leads."""
    total, strips, n = onsite.shape
    adjacency = np.eye(n, k=1) + np.eye(n, k=-1)
    eigen, modes = np.linalg.eigh(4 * np.eye(n) - adjacency)
    y = (eigen - energy_over_t).astype(complex)
    root = np.sqrt(y * y / 4 - 1)
    phase = np.where(np.abs(y.real) < 2, y / 2 + 1j * np.abs(root),
                     y / 2 - np.sign(y.real) * np.abs(root))
    sigma = (modes * (-phase)) @ modes.T
    broadening = 1j * (sigma - sigma.conj().T)
    green = np.tile(sigma, (strips, 1, 1))
    through = np.tile(np.eye(n, dtype=complex), (strips, 1, 1))
    index = np.arange(n)
    result = []
    for i in range(total):
        inverse = adjacency - green
        inverse[:, index, index] -= onsite[i]
        if i + 1 in lengths:
            end = through @ np.linalg.inv(inverse - sigma)
            product = broadening @ end @ broadening
            g = np.sum(product * end.conj(), axis=(1, 2)).real
            result.append(np.log(g))
        green = np.linalg.inv(inverse)
        through = through @ green
    return result


rng = np.random.default_rng(20240)
eps = np.finfo(float).eps

# ---------------- parameters of the example (rough GaAs values) -----------
mass_ratio = 0.067
a = 5.0
N = 8
E = 18.0
W = 30.0
temperature = 4.2
q = 8
width = (N + 1) * a
mev = const.e * 1e-3
hbar2_over_m = const.hbar**2 / (mass_ratio * const.m_e) / mev * 1e18
t = hbar2_over_m / (2 * a * a)
kT = const.k * temperature / mev
theta = np.arange(1, N + 1) * np.pi / (N + 1)
mode_energy = 2 * t * (1 - np.cos(theta))
is_open = mode_energy < E
k_open = np.arccos(1 - (E - mode_energy[is_open]) / (2 * t)) / a
hbar_v = 2 * t * a * np.sin(k_open * a)
density_cm2 = 2 / np.pi * k_open.sum() / width * 1e14
noise_strength = W**2 / 12 * a**2
hbar_over_tau = noise_strength / hbar2_over_m
tau = const.hbar / (hbar_over_tau * mev)
mobility = const.e * tau / (mass_ratio * const.m_e) * 1e4

# ---------------- main calculation ---------------------------------------
slices, burn, strips = 4400, 400, 150
V = rng.uniform(-W / 2, W / 2, (slices, strips, N))
gammas, _ = lyapunov(4 + (V - E) / t, q, burn)
gamma = gammas.mean(axis=0)
gamma_min, gamma_err = mean_error(gammas[:, -1])
xi = a / gamma_min
xi_err = xi * gamma_err / gamma_min
variance_ratio = gammas[:, -1].var(ddof=1) * (slices - burn) / gamma_min
assert np.all(np.diff(gamma) < 0) and gamma_min > 10 * gamma_err
assert burn * a > 2 * xi
x_max = 4 + (W / 2 - E) / t + 2 * np.cos(theta[0])
gamma_bound = np.arcsinh(x_max / 2)
assert gamma[0] < gamma_bound
x_test = 4 * np.eye(N) - np.eye(N, k=1) - np.eye(N, k=-1)
x_test += np.diag((V[0, 0] - E) / t)
one_transfer = np.block([[x_test, -np.eye(N)], [np.eye(N), np.zeros((N, N))]])
norm_formula = np.exp(np.arcsinh(np.linalg.norm(x_test, 2) / 2))
assert abs(np.linalg.norm(one_transfer, 2) - norm_formula) < 1e-11

# ---------------- pairing of positive and negative exponents -------------
pairs, _ = lyapunov(4 + (V[:2400, :24] - E) / t, 4, burn, True)
pairs = pairs.mean(axis=0)
pair_defect = np.max(np.abs(pairs + pairs[::-1]))
assert pair_defect < 0.3 * gamma_min

# ---------------- high-precision product versus the QR interval ----------
short = 240
sample = 4 + (V[:short, :1] - E) / t
mp.mp.dps = 400
to_mp = np.vectorize(lambda value: mp.mpf(float(value)), otypes=[object])
product = to_mp(np.eye(2 * N, N))
for i in range(short):
    product = transfer_step(to_mp(sample[i, 0]), product)
basis, precise = [], []
for j in range(N):
    vector = product[:, j]
    for unit in basis:
        vector = vector - unit * (unit * vector).sum()
    norm = mp.sqrt((vector * vector).sum())
    precise.append(float(mp.log(norm)) / short)
    basis.append(vector / norm)
precise = np.array(precise)
interval_results = {}
for interval in (4, 8, 16, 24, 40, 60, 240):
    found, final_q = lyapunov(sample, interval)
    interval_results[interval] = found[0, -1]
    if interval == q:
        assert np.max(np.abs(found[0] - precise)) < 1e-8
        sum_logs = short * found[0].sum()
        sum_logs += np.linalg.slogdet(final_q[0, :N])[1]
false_law = {}
for interval in (60, 240):
    false_law[interval] = precise[0] + np.log(eps) / interval
    difference = interval_results[interval] - false_law[interval]
    # the law fixes the exponential; a prefactor up to exp(10) is allowed
    assert abs(difference) * interval < 10
    assert interval_results[interval] > 20 * gamma_min

# ---------------- determinant of the full Hamiltonian --------------------
across = 4 * np.eye(N) - np.eye(N, k=1) - np.eye(N, k=-1)
along = np.eye(short, k=1) + np.eye(short, k=-1)
full = np.kron(np.eye(short), across) - np.kron(along, np.eye(N))
full += np.diag((V[:short, 0].ravel() - E) / t)
log_det = np.linalg.slogdet(full)[1]
det_defect = abs(log_det - sum_logs)
assert det_defect < 1e-6

# ---------------- exact sum rule for Cauchy disorder ---------------------
cauchy = []
for n_sites in (1, 3):
    half_width, energy = 0.5, 3.5
    random_v = half_width * rng.standard_cauchy((1700, 120, n_sites))
    found, _ = lyapunov(4 - energy + random_v, 2, 100)
    value, error = mean_error(found.sum(axis=1))
    angle = np.arange(1, n_sites + 1) * np.pi / (n_sites + 1)
    z = 4 - 2 * np.cos(angle) - energy + 1j * half_width
    exact = np.abs(np.log(np.abs(z / 2 + np.sqrt(z * z / 4 - 1)))).sum()
    assert abs(value - exact) < 4.5 * error and error < 0.01 * exact
    cauchy.append((n_sites, value, error, exact))

# ---------------- conductance decay by Green functions -------------------
clean = np.full((20, 1, N), 4 - E / t)
clean_g = float(np.exp(log_conductance(clean, E / t, (20,))[0][0]))
assert abs(clean_g - is_open.sum()) < 1e-8
L1, L2 = 400, 1000
V_green = rng.uniform(-W / 2, W / 2, (L2, 200, N))
ln_g1, ln_g2 = log_conductance(4 + (V_green - E) / t, E / t, (L1, L2))
slope, slope_err = mean_error((ln_g1 - ln_g2) / (2 * (L2 - L1)))
xi_green = a / slope
xi_green_err = xi_green * slope_err / slope
assert abs(slope - gamma_min) < 4 * np.hypot(slope_err, gamma_err)
assert slope_err < 0.08 * slope

# ---------------- sizes of neglected effects -----------------------------
subset = V[:, :60]
reference = gammas[:60, -1]
window = 1.75 * kT
thermal = []
for shifted in (E - window, E + window):
    found, _ = lyapunov(4 + (subset - shifted) / t, q, burn)
    thermal.append(paired_ratio(reference, found[:, -1]))

well = 10.0
nonparabolicity_per_ev = 0.6
vertical_energy = hbar2_over_m * np.pi**2 / (2 * well**2)
mass_factor = 1 + 2 * nonparabolicity_per_ev * (E + vertical_energy) / 1000
found, _ = lyapunov(4 + (subset - E) * mass_factor / t, q, burn)
heavy = paired_ratio(reference, found[:, -1])

fine_n = 2 * N + 1
V_fine = rng.uniform(-W, W, (4800, 60, fine_n))
found, _ = lyapunov(4 + (V_fine - E) / (4 * t), q, 800)
fine_gamma, fine_err = mean_error(found[:, -1])
xi_fine = a / 2 / fine_gamma
xi_fine_err = xi_fine * fine_err / fine_gamma

smoothing = 5.0
raw = rng.uniform(-W / 2, W / 2, (9600, 60, N + 8))
smooth = gaussian_filter1d(raw, smoothing / a, axis=0)
smooth = gaussian_filter1d(smooth, smoothing / a, axis=2)[:, :, 4:-4]
found, _ = lyapunov(4 + (smooth - E) / t, q, 1600)
smooth_gamma, smooth_err = mean_error(found[:, -1])
xi_smooth = a / smooth_gamma
xi_smooth_err = xi_smooth * smooth_err / smooth_gamma

level_spacing = np.pi / (xi * np.sum(1 / hbar_v))
spacing_kelvin = level_spacing * mev / const.k
permittivity = 13.0
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * permittivity)
coulomb /= xi * 1e-9 * mev
spin_orbit = 1.0
spin_length = hbar2_over_m / spin_orbit

# ---------------- output --------------------------------------------------
print(f"mass {mass_ratio} m0, grid {a} nm, sites across {N}")
print(f"hard-wall width {width:.0f} nm, hopping t {t:.2f} meV")
print(f"Fermi energy {E} meV, disorder full width {W} meV")
print("lowest mode energies (meV):", np.round(mode_energy[:3], 2))
print("open-mode wave numbers (1/nm):", np.round(k_open, 4))
print(f"sheet density {density_cm2:.2e} cm^-2")
print(f"Born broadening hbar/tau {hbar_over_tau:.2f} meV")
print(f"Born mobility {mobility:.0f} cm2/Vs")
print(f"strips {strips}, slices {slices}, discarded {burn}, q {q}")
print("gamma_1..4 (1/slice):", np.round(gamma[:4], 4))
print("gamma_5..8 (1/slice):", np.round(gamma[4:], 5))
print(f"smallest exponent {gamma_min:.5f} +- {gamma_err:.5f} /slice")
print(f"localisation length {xi:.0f} +- {xi_err:.0f} nm")
print(f"slices * var(gamma_N)/gamma_N = {variance_ratio:.2f}")
print(f"norm bound on gamma_1 {gamma_bound:.3f} /slice")
print(f"largest pairing defect {pair_defect:.1e} /slice")
print(f"rounding size eps*exp(q*gap) {eps*np.exp(q*(gamma[0]-gamma[-1])):.1e}")
print(f"one strip of {short} slices, 400-digit product:")
print(f"  gamma_1 {precise[0]:.5f}, gamma_N {precise[-1]:.6f} /slice")
for interval, value in interval_results.items():
    print(f"  q={interval}: gamma_N {value:.6f}, "
          f"error {abs(value-precise[-1]):.1e} /slice")
for interval, value in false_law.items():
    print(f"  rounding law q={interval}: {value:.3f} /slice")
print(f"ln|det| {log_det:.6f}, mismatch with QR {det_defect:.1e}")
for n_sites, value, error, exact in cauchy:
    print(f"Cauchy N={n_sites}: sum {value:.4f} +- {error:.4f}, "
          f"exact {exact:.4f}")
print(f"clean conductance {clean_g:.6f} e2/h per spin")
print(f"mean ln g at {L1*a:.0f} nm: {ln_g1.mean():.2f}")
print(f"mean ln g at {L2*a:.0f} nm: {ln_g2.mean():.2f}")
print(f"xi from conductance {xi_green:.0f} +- {xi_green_err:.0f} nm")
print(f"T {temperature} K, kT {kT:.3f} meV, window +-{window:.2f} meV")
print(f"xi ratio at lower edge {thermal[0][0]:.3f} +- {thermal[0][1]:.3f}")
print(f"xi ratio at upper edge {thermal[1][0]:.3f} +- {thermal[1][1]:.3f}")
print(f"well {well} nm, vertical energy {vertical_energy:.1f} meV")
print(f"nonparabolicity {nonparabolicity_per_ev} /eV, "
      f"mass factor {mass_factor:.3f}")
print(f"xi ratio with heavier mass {heavy[0]:.3f} +- {heavy[1]:.3f}")
print(f"xi on {a/2} nm grid {xi_fine:.0f} +- {xi_fine_err:.0f} nm")
print(f"xi, disorder smoothed over {smoothing} nm: "
      f"{xi_smooth:.0f} +- {xi_smooth_err:.0f} nm")
print(f"level spacing in xi {level_spacing:.3f} meV = {spacing_kelvin:.2f} K")
print(f"Coulomb energy at xi {coulomb:.3f} meV (permittivity {permittivity})")
print(f"spin-orbit {spin_orbit} meV nm: length {spin_length:.0f} nm")
print(f"(width/spin-orbit length)^2 = {(width/spin_length)**2:.1e}")
print("every check passed")
```

Running it gives:

```
mass 0.067 m0, grid 5.0 nm, sites across 8
hard-wall width 45 nm, hopping t 22.75 meV
Fermi energy 18.0 meV, disorder full width 30.0 meV
lowest mode energies (meV): [ 2.74 10.64 22.75]
open-mode wave numbers (1/nm): [0.1688 0.1153]
sheet density 4.02e+11 cm^-2
Born broadening hbar/tau 1.65 meV
Born mobility 10481 cm2/Vs
strips 150, slices 4400, discarded 400, q 8
gamma_1..4 (1/slice): [1.5852 1.5069 1.3723 1.1726]
gamma_5..8 (1/slice): [0.88481 0.40404 0.01701 0.00825]
smallest exponent 0.00825 +- 0.00013 /slice
localisation length 606 +- 9 nm
slices * var(gamma_N)/gamma_N = 1.14
norm bound on gamma_1 1.778 /slice
largest pairing defect 3.5e-05 /slice
rounding size eps*exp(q*gap) 6.7e-11
one strip of 240 slices, 400-digit product:
  gamma_1 1.57527, gamma_N 0.004781 /slice
  q=4: gamma_N 0.004781, error 5.0e-16 /slice
  q=8: gamma_N 0.004781, error 1.6e-13 /slice
  q=16: gamma_N 0.004781, error 4.7e-08 /slice
  q=24: gamma_N 0.009174, error 4.4e-03 /slice
  q=40: gamma_N 0.582802, error 5.8e-01 /slice
  q=60: gamma_N 0.919292, error 9.1e-01 /slice
  q=240: gamma_N 1.418230, error 1.4e+00 /slice
  rounding law q=60: 0.975 /slice
  rounding law q=240: 1.425 /slice
ln|det| 1667.836355, mismatch with QR 2.6e-11
Cauchy N=1: sum 0.2566 +- 0.0017, exact 0.2549
Cauchy N=3: sum 1.0026 +- 0.0029, exact 1.0016
clean conductance 2.000000 e2/h per spin
mean ln g at 2000 nm: -5.75
mean ln g at 5000 nm: -15.56
xi from conductance 612 +- 20 nm
T 4.2 K, kT 0.362 meV, window +-0.63 meV
xi ratio at lower edge 0.982 +- 0.029
xi ratio at upper edge 1.046 +- 0.038
well 10.0 nm, vertical energy 56.1 meV
nonparabolicity 0.6 /eV, mass factor 1.089
xi ratio with heavier mass 0.734 +- 0.024
xi on 2.5 nm grid 718 +- 23 nm
xi, disorder smoothed over 5.0 nm: 5038 +- 210 nm
level spacing in xi 0.372 meV = 4.31 K
Coulomb energy at xi 0.183 meV (permittivity 13.0)
spin-orbit 1.0 meV nm: length 1137 nm
(width/spin-orbit length)^2 = 1.6e-03
every check passed
```
